\section*{Odd-even conductance of a half-filled atomic chain between wide-band electrodes}

\section{What dimensions and symmetry fix}

Take $N$ identical atoms in a row, one orbital per atom, with level $\varepsilon_0$ and nearest-neighbour hopping $-t$, $t>0$. The end atoms couple to two electrodes, each giving a level width $\Gamma$. Electrons are independent, apart from a mean-field potential included in $\varepsilon_0$ and equal on all atoms. Transport is coherent and spin-degenerate. At vanishing temperature and bias the conductance is
\begin{equation}
G=G_0\,T_N(E_F),\qquad G_0=\frac{2e^2}{h},
\end{equation}
where $T_N$ is the transmission per spin. Being dimensionless, it depends on energies only through ratios:
\begin{equation}
T_N=F_N\!\left(\frac{E_F-\varepsilon_0}{t},\frac{\Gamma}{t}\right).
\end{equation}
If $E_F=\varepsilon_0$, the first argument vanishes. A single atom has no internal hopping, so $\Gamma$ is then the only energy left and $T_1$ must be a pure number. Longer chains may depend on $\Gamma/t$.

Half filling, one electron per atom, does put $E_F$ at $\varepsilon_0$. Let $\omega=E-\varepsilon_0$, let $K$ be the hopping matrix, and let $\Pi$ be the sum of the projectors on the first and last atoms (for $N=1$, $\Pi=2$). With wide-band electrodes, whose effect is derived below, the retarded Green matrix is
\begin{equation}
\mathcal G(\omega)=\left[\omega-K+\tfrac{i\Gamma}{2}\Pi\right]^{-1}.
\end{equation}
Reversing the sign of every second orbital, $S=\mathrm{diag}((-1)^j)$, gives $SKS=-K$ and leaves $\Pi$ unchanged. Hence
\begin{equation}
S\mathcal G(\omega)S=\left[\omega+K+\tfrac{i\Gamma}{2}\Pi\right]^{-1}=-\mathcal G(-\omega)^\dagger .
\end{equation}
The diagonal elements obey $\mathcal G_{jj}(\omega)=-\mathcal G_{jj}(-\omega)^*$, so the spectral function $A_{jj}=-2\,\mathrm{Im}\,\mathcal G_{jj}$ is even in $\omega$. Since $\int A_{jj}\,d\omega/2\pi=1$, filling up to $\omega=0$ puts half an electron per spin on each atom.

No other Fermi energy gives the same total charge. From $\mathcal G-\mathcal G^\dagger=\mathcal G[(\mathcal G^\dagger)^{-1}-\mathcal G^{-1}]\mathcal G^\dagger$ one finds $A=i(\mathcal G-\mathcal G^\dagger)=\Gamma\,\mathcal G\Pi\mathcal G^\dagger$, whose trace is
\begin{equation}
\sum_jA_{jj}=\Gamma\sum_j\left(|\mathcal G_{j1}|^2+|\mathcal G_{jN}|^2\right)>0,
\end{equation}
because a column of an invertible matrix cannot vanish. The charge therefore rises strictly with $E_F-\varepsilon_0$. From here on $\varepsilon_0=E_F=0$ unless a shift is stated.

\section{One atom, and the electrodes}

Model each electrode as a semi-infinite chain with hopping $-t_e$, joined to the end atom by hopping $-c$. A wave arriving from the left has
\begin{equation}
\psi_j=e^{ikj}+re^{-ikj}\quad(j\le0),\qquad E=-2t_e\cos k .
\end{equation}
The last electrode site obeys $E\psi_0=-t_e\psi_{-1}-c\phi_1$, with $\phi_j$ the amplitudes on the atoms. In an unbroken electrode the last term would be $-t_e(e^{ik}+re^{-ik})$. Comparing the two,
\begin{equation}
t_e(e^{ik}+re^{-ik})=c\phi_1
\;\Rightarrow\;
r=\frac{c}{t_e}e^{ik}\phi_1-e^{2ik}.
\end{equation}
The first atom feels the electrode through
\begin{equation}
-c(1+r)=-\frac{c^2}{t_e}e^{ik}\phi_1-c(1-e^{2ik}).
\end{equation}
The first term is a self-energy, $\Sigma=-(c^2/t_e)e^{ik}$. The second is a source, equal to $2ic\sin k\,e^{ik}$. On the right, write the outgoing wave as $b\,e^{ikj}$, with $j=0$ at the first electrode site. The same matching gives $b=(c/t_e)e^{ik}\phi_N$. Since $\phi_N=\mathcal G_{N1}\,2ic\sin k\,e^{ik}$ and the electrodes have equal velocities,
\begin{equation}
T=|b|^2=\left(\frac{2c^2\sin k}{t_e}\right)^2|\mathcal G_{N1}|^2
=\Gamma^2|\mathcal G_{1N}|^2,
\end{equation}
with $\Gamma=-2\,\mathrm{Im}\,\Sigma$; $\mathcal G$ is symmetric. In the wide-band limit $t_e\to\infty$ at fixed $c^2/t_e$, any fixed $E$ has $k\to\pi/2$, so $\Sigma\to-i\Gamma/2$ with $\Gamma=2c^2/t_e$.

For one atom both self-energies act on the same orbital:
\begin{equation}
\mathcal G=\frac1{E+i\Gamma},\qquad T_1(E)=\frac{\Gamma^2}{E^2+\Gamma^2}.
\end{equation}
The pure number anticipated above is $T_1(0)=1$. Far from the level, $T_1\simeq\Gamma^2/E^2$, as expected for off-resonant tunnelling.

\section{Two atoms}

At $E=0$ the matrix to invert is
\begin{equation}
\begin{pmatrix}i\Gamma/2&t\\t&i\Gamma/2\end{pmatrix},\qquad
\det=-\left(t^2+\frac{\Gamma^2}{4}\right).
\end{equation}
Its inverse has off-diagonal element $t/(t^2+\Gamma^2/4)$. With $\gamma=\Gamma/(2t)$,
\begin{equation}
T_2(0)=\frac{\Gamma^2t^2}{(t^2+\Gamma^2/4)^2}=\frac{4\gamma^2}{(1+\gamma^2)^2}.
\end{equation}
Weak contacts give $4\gamma^2$: the isolated levels lie at $\pm t$, and the Fermi energy falls between them. At $\gamma=1$ transmission is perfect. Beyond that it falls again, because the expression is unchanged by $\gamma\to1/\gamma$. Strong contacts therefore do not guarantee high conductance.

\section{Any number of atoms}

Let $P_N=\det(E-H_N)$ for the isolated chain. Expansion along the last row gives
\begin{equation}
P_N=EP_{N-1}-t^2P_{N-2},\qquad P_0=1,\quad P_{-1}=0.
\end{equation}
A determinant is linear in each diagonal entry. Adding $i\Gamma/2$ to the first and last entries therefore gives
\begin{equation}
D_N=P_N+i\Gamma P_{N-1}-\frac{\Gamma^2}{4}P_{N-2}.
\end{equation}
The middle term collects two equal contributions, one from each end. The formula also covers $N=1$. For $\mathcal G_{1N}$, deleting the last row and first column leaves a triangular matrix with $t$ along its diagonal, so $|\mathcal G_{1N}|=t^{N-1}/|D_N|$.

At $E=0$ the recurrence becomes $P_N=-t^2P_{N-2}$. Starting from $P_1=0$ and $P_0=1$, it gives $P_N=0$ for odd $N$ and $P_N=(-1)^{N/2}t^N$ for even $N$.

For odd $N$ only the middle term survives, $|D_N|=\Gamma t^{N-1}$, and
\begin{equation}
T_N(0)=\frac{\Gamma^2t^{2N-2}}{\Gamma^2t^{2N-2}}=1\qquad(N\ \text{odd}).
\end{equation}
For even $N$ the middle term vanishes. The outer terms add, because $P_N$ and $P_{N-2}$ have opposite signs:
\begin{equation}
T_N(0)=\frac{\Gamma^2t^{2N-2}}{\left(t^N+\Gamma^2t^{N-2}/4\right)^2}
=\frac{4\gamma^2}{(1+\gamma^2)^2}\qquad(N\ \text{even}).
\end{equation}
This is the two-atom value for every even length. The oscillation disappears at $\gamma=1$.

As a test, the matching equations were solved numerically with explicit electrode chains, for $N=1$ to $6$, $21$ and $40$, $t=1$ eV and $\Gamma=0.3,1.2,2.0,5.0$ eV. The transmissions agreed with these two formulas within $10^{-9}$.

\subsection*{Reading the parity}

The isolated chain has standing waves $\phi_j\propto\sin(j\theta)$ with $\theta=q\pi/(N+1)$, $q=1,\dots,N$, and energies $-2t\cos\theta$. For odd $N$, $q=(N+1)/2$ gives a level at zero. Its amplitude alternates in sign over the odd-numbered atoms and vanishes on the others. There are $(N+1)/2$ occupied sites, so each end carries weight $2/(N+1)$. The electrodes thus couple equally to a level at $E_F$, as in the one-atom case.

For even $N$ the nearest levels are at $\pm2t\sin\{\pi/[2(N+1)]\}$. They approach $E_F$ as the chain grows, yet $T_N(0)$ stays fixed. For weak contacts this can be read from the widths: a level near the band centre has end weight close to $2/(N+1)$, so its width shrinks with length as fast as its distance from $E_F$. This fixes the scaling, not the value: the nearest pair alone gives $4\gamma^2$ for $N=2$ but tends to $(16/\pi^2)\,4\gamma^2$ for long chains. The farther pairs, whose contributions to $\mathcal G_{1N}$ alternate in sign, restore the exact constant.

\section{Away from the band centre}

Finite temperature and level shifts require $T_N(E)$. Set $x=E/(2t)$ and $P_N=t^NU_N$, so that $U_N=2xU_{N-1}-U_{N-2}$. The combination $W_N=U_{N-1}^2-U_NU_{N-2}$ does not depend on $N$:
\begin{align}
W_{N+1}&=U_N^2-(2xU_N-U_{N-1})U_{N-1}\nonumber\\
&=U_N(U_N-2xU_{N-1})+U_{N-1}^2=W_N,
\end{align}
and $W_1=1$. Therefore
\begin{align}
\frac{|D_N|^2}{t^{2N}}&=(U_N-\gamma^2U_{N-2})^2+4\gamma^2U_{N-1}^2\nonumber\\
&=(U_N+\gamma^2U_{N-2})^2+4\gamma^2,
\end{align}
where the second line uses $W_N=1$. The transmission is
\begin{equation}
T_N(E)=\left[1+\frac{(U_N+\gamma^2U_{N-2})^2}{4\gamma^2}\right]^{-1}.
\end{equation}
For $N=1$, $U_1=2x$ and $U_{-1}=0$ return the Lorentzian found above.

For odd $N=2m+1$, induction in the recurrence gives $U_N\simeq(-1)^m(N+1)x$ near $x=0$: each step of two adds $2x$ in magnitude and reverses the sign. Hence $U_{N-2}\simeq-(-1)^m(N-1)x$, and
\begin{equation}
1-T_N\simeq\left(\frac Ew\right)^2,\qquad
w=\frac{2\Gamma}{|N+1-\gamma^2(N-1)|}.
\end{equation}
If the denominator vanishes, the loss begins at higher order. Otherwise thermal averaging with $\langle E^2\rangle=\pi^2(k_BT_{\rm K})^2/3$, where $T_{\rm K}$ is the temperature, gives a leading loss
\begin{equation}
1-\langle T_N\rangle\simeq\frac{\pi^2}{3}\left(\frac{k_BT_{\rm K}}w\right)^2 .
\end{equation}

\section{Breaking the symmetry}

\subsection*{Unequal contacts}

For widths $\Gamma_L$ and $\Gamma_R$, replace $\Gamma^2$ by $\Gamma_L\Gamma_R$ in the transmission formula and in the last term of $D_N$, and replace $\Gamma$ by $(\Gamma_L+\Gamma_R)/2$ in its middle term. At $E=0$,
\begin{equation}
T_{\rm odd}=\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2},\qquad
T_{\rm even}=\frac{\Gamma_L\Gamma_Rt^2}{(t^2+\Gamma_L\Gamma_R/4)^2}.
\end{equation}
Equal widths recover the earlier results. For a uniform odd chain, perfect transmission at $E=0$ thus needs equal contacts; the even value depends only on the product of the two widths.

\subsection*{Unequal bonds}

Let an odd chain have hoppings $t_1,\dots,t_{N-1}$, and define $a=t_1t_3\cdots t_{N-2}$ and $d=t_2t_4\cdots t_{N-1}$. At $E=0$ every isolated segment of odd length has zero determinant. Removing the last atom leaves determinant $\pm a^2$, and removing the first leaves $\pm d^2$ with the same sign. Thus $|D_N|=(\Gamma/2)(a^2+d^2)$, while the cofactor is $ad$:
\begin{equation}
T_{\rm odd}=\frac{4a^2d^2}{(a^2+d^2)^2}=\frac1{\cosh^2[\ln(a/d)]}.
\end{equation}
A mirror-symmetric chain has $t_j=t_{N-j}$. Since $N$ is odd, this pairs odd-numbered with even-numbered bonds, so $a=d$ and $T=1$ even though the bonds differ. Alternating bonds break this symmetry and make the zero mode heavier at one end.

\section{An atomic filament in a memory cell}

Consider one to six atoms bridging the gap in a silver- or copper-type electrochemical memory cell. Rough model values are $t=1.0$ eV, $\Gamma=1.2$ eV, atomic spacing $0.27$ nm, read voltage $0.10$ V and temperature $358$ K. Then $\gamma=1.2/(2\times1.0)=0.60$, and
\begin{equation}
T_{\rm even}=\frac{4(0.60)^2}{[1+(0.60)^2]^2}=\frac{1.44}{1.8496}=0.779 .
\end{equation}
With $G_0=77.5\ \mu$S, the ideal odd chain has $G=77.5\ \mu$S ($12.9$ k$\Omega$) and the even chain $60.3\ \mu$S ($16.6$ k$\Omega$).

For five atoms $w=0.526$ eV and $k_BT_{\rm K}=0.0309$ eV. The leading thermal loss is $3.29(0.0309/0.526)^2=0.011$; the full average gives $0.010$. Adding the read voltage, with a linear potential drop along the chain, gives $G/G_0=0.987$ for five atoms and $0.788$ for six. For chains this short, temperature and read bias thus leave most of the contrast. Since $w$ falls as $1/N$, longer chains lose it: at the same temperature and zero bias, $41$ and $42$ atoms give $0.90$ and $0.87$.

A level offset matters more. Raising all levels by $0.20$ eV gives $0.888$ for five atoms and $0.876$ for six, nearly removing the difference. The chains then hold $0.92$ and $0.94$ electrons per atom, so a modest departure from half filling is enough. At $0.25$ eV the order is already reversed, $0.845$ against $0.921$. These offsets are final, screened shifts; a metal chain resists charging, and with an on-site charging energy of $5$ eV per electron, treated self-consistently, an external shift of $0.20$ eV leaves $0.99$ against $0.80$. For one and two atoms the contrast survives, at $0.973$ against $0.800$: the resonance of the one-atom chain is wider, and the levels of the two-atom chain lie farther from $E_F$ than the nearest levels of the six-atom chain, so its transmission changes less.

The other departures, each taken separately at $E_F$, are as follows.
\begin{itemize}
\item Contacts differing by a factor of two, with their product fixed, lower odd chains to $0.889$ and leave even chains at $0.779$.
\item An electrode band of half-width $5$ eV centred $1$ eV above $E_F$ shifts each end level by $-0.12$ eV per contact. With $\varepsilon_0$ and $\Gamma$ held fixed, so that the filling is no longer exactly one half, odd chains fall to $0.960$ and even chains rise to $0.787$.
\item Bond alternation of $\pm10\%$ (hoppings $1.1t$ and $0.9t$), strong bond first, gives $0.855$ for five atoms and $0.415$ for six. The odd value is no longer perfect, but for this order of the bonds the contrast grows. With the weak bond first, five atoms keep $0.855$ while six rise to $1.000$, so the parity is inverted.
\item Thermal bond fluctuations were treated as frozen and independent, with contacts fixed, stiffness $20$ N/m and relative hopping slope $10$ per nm. The rms bond change is $0.016$ nm, and, with hoppings exponential in bond length, the mean values are $0.92$ for five atoms and $0.74$ for six. If the two contact bonds fluctuate in the same way, the means fall to $0.88$ and $0.73$.
\item Tunnelling through the surrounding oxide was estimated for a $1$ eV barrier, free-electron mass, unit prefactor and $4$ nm$^2$ of facing electrode. With these choices it adds about $0.014\,G_0$ beside one atom and $0.0006\,G_0$ beside two, where the gap is $N+1$ spacings. These are not upper bounds. The exact rectangular barrier between free-electron metals with a $5.5$ eV Fermi energy gives $0.038\,G_0$ and $0.0014\,G_0$, and an oxide mass of $0.4$ electron masses raises these to $0.27\,G_0$ and $0.03\,G_0$.
\end{itemize}

Conductance near $G_0$ is the expected scale for a single-atom constriction in a monovalent metal, and filamentary cells can reach this regime. A straight, uniform chain of six atoms inside an oxide is an idealization. Real filaments have irregular contacts and charged surroundings, which break the assumptions of equal coupling and level alignment. For the values above, the first lowers odd chains by $11\%$ and the second lowers the five-atom chain by $11\%$, relative to $G_0$. A measured conductance alone therefore does not fix the parity of the atom number: bond alternation takes five atoms to $0.855$, below the $0.876$ of six atoms with the level offset. Even for ideal chains the contrast vanishes at $\gamma=1$.

The mean field at read voltage runs from $1.9$ MV/cm for one atom to $0.5$ MV/cm for six. This is below the roughly $10$ MV/cm at which good thin silicon dioxide breaks down. Oxides of high permittivity usually break down at lower fields, and a defective switching oxide may fail sooner still. Inelastic scattering, correlations beyond mean field, $d$ orbitals and atomic migration are not sized here. The first deserves attention at this bias, since $0.10$ eV exceeds the phonon energies of these metals, which are tens of meV. The numerical output lists the values for all six lengths.

\section*{Values computed for the example and the checks}
\begin{verbatim}
hopping t = 1.00 eV; contact width Gamma = 1.20 eV
coupling ratio g = Gamma/(2t) = 0.600 (no unit)
atom spacing = 0.27 nm; read voltage = 0.10 V
temperature = 358 K; kT = 0.03085 eV
conductance quantum G0 = 77.481 uS
N=1: nearest level 0.0000 eV, T=1.0000, G=77.48 uS, R=12.906 kOhm
N=2: nearest level 1.0000 eV, T=0.7785, G=60.32 uS, R=16.578 kOhm
N=3: nearest level 0.0000 eV, T=1.0000, G=77.48 uS, R=12.906 kOhm
N=4: nearest level 0.6180 eV, T=0.7785, G=60.32 uS, R=16.578 kOhm
N=5: nearest level 0.0000 eV, T=1.0000, G=77.48 uS, R=12.906 kOhm
N=6: nearest level 0.4450 eV, T=0.7785, G=60.32 uS, R=16.578 kOhm
resonance scale w, N=1,3,5 (eV): 1.2000, 0.7317, 0.5263
Rows below: N=1,2,3,4,5,6; G/G0 has no unit
ideal G/G0: 1.0000, 0.7785, 1.0000, 0.7785, 1.0000, 0.7785
G/G0 at the stated temperature, zero bias: 0.9978, 0.7802, 0.9944, 0.7830, 0.9896, 0.7867
G/G0 at that temperature and read voltage: 0.9973, 0.7804, 0.9929, 0.7837, 0.9869, 0.7884
current at read voltage (uA): 7.727, 6.046, 7.693, 6.073, 7.647, 6.108
level offset = 0.20 eV
G/G0 with level offset: 0.9730, 0.8000, 0.9336, 0.8337, 0.8875, 0.8764
electrons per atom with level offset: 0.8949, 0.9428, 0.9187, 0.9417, 0.9248, 0.9405
unequal contact widths = 1.6971 and 0.8485 eV
G/G0 with unequal contacts: 0.8889, 0.7785, 0.8889, 0.7785, 0.8889, 0.7785
electrode half-band = 5.0 eV; band centre = 1.0 eV
end-atom shift from that band = -0.1225 eV per contact
G/G0 with off-centre electrode band: 0.9600, 0.7866, 0.9600, 0.7866, 0.9600, 0.7866
bond alternation = 10 %, strong bond first
G/G0 with bond alternation: 1.0000, 0.7069, 0.9608, 0.5540, 0.8548, 0.4152
bond stiffness = 20 N/m; hopping log-slope = 10 per nm
thermal bond rms = 0.0157 nm; relative hopping spread = 0.157
mean G/G0 with frozen bond fluctuations: 1.000, 0.777, 0.956, 0.761, 0.917, 0.742
oxide barrier = 1.0 eV; facing area = 4.0 nm^2; decay kappa = 5.123 per nm
parallel tunnelling G/G0: 1.41e-02, 5.61e-04, 2.57e-05, 1.27e-06, 6.60e-08, 3.53e-09
mean field at read voltage (MV/cm): 1.852, 1.235, 0.926, 0.741, 0.617, 0.529
\end{verbatim}
